# Comment on inferring negative atomic mobility from negative interdiffusivity: a program that tests the result

```python
"""
Result under test: in a binary alloy A-B the interdiffusivity is D = M * g''(x),
where M is a mobility that the second law keeps positive and g'' is the curvature
of the molar Gibbs energy. D is negative inside the spinodal only because g'' is.

x      mole fraction of B           g      molar Gibbs energy (J/mol)
omega  regular-solution parameter   phi    thermodynamic factor dln(a_B)/dln(x)
DA, DB tracer diffusivities         a      spacing of atomic planes
kappa  gradient-energy coefficient: energy per mole = g + kappa*(dx/dz)^2
L      symmetric matrix of lattice-frame transport coefficients times molar volume

The independent road is a mean-field hopping model: A and B atoms jump between
neighbouring planes with positive frequencies biased by the excess energies.
"""
import numpy as np
import sympy as sp
from scipy.constants import R
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

T, omega = 900.0, 20000.0
DA, DB, a = 1e-20, 4e-20, 0.2e-9
RT = R * T
kappa_alloy = omega * a**2 / 3
jump_A, jump_B = DA / a**2, DB / a**2


def g(x):
    return omega*x*(1-x) + RT*(x*np.log(x) + (1-x)*np.log(1-x))


def g_slope(x):
    return omega*(1-2*x) + RT*np.log(x/(1-x))


def g_curv(x):
    return RT/(x*(1-x)) - 2*omega


def mobility(x):
    return x*(1-x)*((1-x)*DB + x*DA)/RT


def factor(x):
    return 1 - 2*omega*x*(1-x)/RT


def darken(x):
    return ((1-x)*DB + x*DA)*factor(x)


# Chemical potentials by differentiating the total Gibbs energy (subregular case)
nA, nB, X, w0, w1, rt = sp.symbols("nA nB X w0 w1 rt", positive=True)


def g_symbolic(y):
    return y*(1-y)*(w0 + w1*(1-2*y)) + rt*(y*sp.log(y) + (1-y)*sp.log(1-y))


G_total = (nA+nB)*(nA*nB/(nA+nB)**2*(w0 + w1*(nA-nB)/(nA+nB))
                   + rt*(nB*sp.log(nB/(nA+nB)) + nA*sp.log(nA/(nA+nB)))/(nA+nB))
muA_s = sp.diff(G_total, nA).subs(nA, 1-X).subs(nB, X)
muB_s = sp.diff(G_total, nB).subs(nA, 1-X).subs(nB, X)
curv_s = sp.diff(g_symbolic(X), X, 2)
assert sp.simplify(sp.diff(muB_s, X) - (1-X)*curv_s) == 0
assert sp.simplify(sp.diff(muA_s, X) + X*curv_s) == 0
values = {w0: omega, w1: 0, rt: RT}
mu_A = sp.lambdify(X, muA_s.subs(values), "numpy")
mu_B = sp.lambdify(X, muB_s.subs(values), "numpy")

# Coupled fluxes with random positive-definite L, on both sides of the spinodal
rng = np.random.default_rng(5)
step, slope = 1e-4, 1e7
for x in (0.1, 0.2, 0.3, 0.4, 0.5, 0.7, 0.9):
    curvature = (g(x+step) - 2*g(x) + g(x-step))/step**2
    assert abs(curvature/g_curv(x) - 1) < 1e-4
    grad = np.array([mu_A(x+step) - mu_A(x-step),
                     mu_B(x+step) - mu_B(x-step)])*slope/(2*step)
    for _ in range(50):
        root = rng.normal(size=(2, 2))
        L = (root @ root.T + 0.01*np.eye(2))*1e-25
        flux = -L @ grad
        relative_flux = (1-x)*flux[1] - x*flux[0]
        D_from_flux = -relative_flux/slope
        M_form = (1-x)**2*L[1, 1] - 2*x*(1-x)*L[0, 1] + x**2*L[0, 0]
        assert M_form > 0 and np.sign(D_from_flux) == np.sign(curvature)
        assert abs(D_from_flux/(M_form*curvature) - 1) < 1e-3
        loss = -flux @ grad
        assert loss > 0 and abs(loss/(M_form*(curvature*slope)**2) - 1) < 1e-3
    L = np.diag([(1-x)*DA, x*DB])/RT
    flux = -L @ grad
    D_from_flux = -((1-x)*flux[1] - x*flux[0])/slope
    assert abs(D_from_flux/darken(x) - 1) < 1e-4
    assert abs(D_from_flux/(mobility(x)*curvature) - 1) < 1e-3


# Thermodynamic factor from the activity, and the spinodal as its zero
def factor_from_activity(x, d=1e-5):
    return (mu_B(x*(1+d)) - mu_B(x*(1-d)))/RT/np.log((1+d)/(1-d))


for x in (0.1, 0.3, 0.5, 0.8):
    assert abs(factor_from_activity(x) - factor(x)) < 1e-6
x_spin = 0.5*(1 - np.sqrt(1 - 2*RT/omega))
assert abs(brentq(factor_from_activity, 0.05, 0.45) - x_spin) < 1e-6


# Hopping model on periodic planes; tagged is the fraction of sites with tagged B
def hopping_rates(x, tagged, kappa):
    bend = np.roll(x, -1) - 2*x + np.roll(x, 1)
    potential = g_slope(x) - 2*kappa/a**2*bend
    excess_B = g(x) + (1-x)*potential - RT*np.log(x)
    excess_A = g(x) - x*potential - RT*np.log(1-x)
    bias_B = np.exp((excess_B - np.roll(excess_B, -1))/(2*RT))
    bias_A = np.exp((excess_A - np.roll(excess_A, -1))/(2*RT))
    x_next, tag_next = np.roll(x, -1), np.roll(tagged, -1)
    flow_B = jump_B*(x*bias_B - x_next/bias_B)
    flow_tag = jump_B*(tagged*bias_B - tag_next/bias_B)
    flow_A = jump_A*((1-x)*bias_A - (1-x_next)/bias_A)
    drift = flow_A + flow_B
    net_B = flow_B - 0.5*(x + x_next)*drift
    net_tag = flow_tag - 0.5*(tagged + tag_next)*drift
    return np.roll(net_B, 1) - net_B, np.roll(net_tag, 1) - net_tag


def hopping_growth(x0, planes, kappa, size=1e-5):
    wave = np.cos(2*np.pi*np.arange(planes)/planes)
    x = x0 + size*wave
    change, _ = hopping_rates(x, 0.5*x, kappa)
    return 2*np.mean(wave*change)/size


def wave_number_sq(planes):
    return (2/a*np.sin(np.pi/planes))**2


def growth_formula(x0, planes, kappa):
    K2 = wave_number_sq(planes)
    return -mobility(x0)*K2*(g_curv(x0) + 2*kappa*K2)


def show(value, digits=3):
    return f"{round(float(value), digits) + 0.0:.{digits}f}"


print(f"Temperature {T:.0f} K; RT = {RT:.1f} J/mol; omega = {omega:.0f} J/mol")
print(f"Critical temperature omega/(2R) = {omega/(2*R):.1f} K")
print(f"Tracer diffusivities: A {DA:.1e}, B {DB:.1e} m^2/s")
print(f"Plane spacing {a*1e9:.2f} nm; kappa = {kappa_alloy:.3e} J m^2/mol")
print(f"Jump frequency to one neighbour plane: A {jump_A:.3f}, B {jump_B:.3f} 1/s")
print(f"Spinodal compositions x = {x_spin:.4f} and {1-x_spin:.4f}")
print("Columns: x | g'' (J/mol) | M (1e-25 m^2 mol/(J s)) | phi |")
print("         D Darken (1e-20 m^2/s) | D hopping (1e-20 m^2/s)")
long_wave = 200
for x in (0.1, 0.2, x_spin, 0.3, 0.4, 0.5):
    k_sq = (2*np.pi/(long_wave*a))**2
    D_hop = -hopping_growth(x, long_wave, 0.0)/k_sq
    assert abs(D_hop - darken(x)) < 3e-4*((1-x)*DB + x*DA)
    print(f"  {x:.4f} | {show(g_curv(x), 0)} | {mobility(x)*1e25:.3f} | "
          f"{show(factor(x))} | {show(darken(x)*1e20)} | {show(D_hop*1e20)}")

# Jumps between a poorer and a richer plane, without gradient energy
poor, rich = 0.40, 0.41
bias = np.exp((mu_B(poor) - RT*np.log(poor) - mu_B(rich) + RT*np.log(rich))/(2*RT))
to_rich, to_poor = jump_B*poor*bias, jump_B*rich/bias
expected = -jump_B*factor(0.5*(poor+rich))*(rich-poor)
assert to_rich > to_poor and abs((to_rich-to_poor)/expected - 1) < 0.01
print(f"Two planes, x = {poor:.2f} and {rich:.2f}, without gradient energy:")
print(f"  mu_B - mu_B(pure) = {mu_B(poor):.2f} and {mu_B(rich):.2f} J/mol")
print(f"  B jumps per site, poor to rich {to_rich:.5f} 1/s")
print(f"  B jumps per site, rich to poor {to_poor:.5f} 1/s")
print(f"  net B flow into the richer plane {to_rich-to_poor:.5f} 1/s per site")

# Growth of composition waves with and without gradient energy
x0 = 0.40
dissipation = mobility(x0)*(g_curv(x0)*slope)**2
print(f"At x = {x0:.2f}, gradient {slope*1e-9:.2f} per nm: free-energy "
      f"dissipation {dissipation:.3e} W/mol")
sizes = np.arange(4, 61)
with_grad = np.array([hopping_growth(x0, n, kappa_alloy) for n in sizes])
without = np.array([hopping_growth(x0, n, 0.0) for n in sizes])
for n, r1, r0 in zip(sizes, with_grad, without):
    scale = mobility(x0)*abs(g_curv(x0))*wave_number_sq(n)
    assert abs(r1 - growth_formula(x0, n, kappa_alloy)) < 1e-4*scale
    assert abs(r0 - growth_formula(x0, n, 0.0)) < 1e-4*scale
assert np.all(np.diff(without) < 0)
k_crit = np.sqrt(-g_curv(x0)/(2*kappa_alloy))
length_crit = 2*np.pi/k_crit
length_fast = np.sqrt(2)*length_crit
fastest = sizes[np.argmax(with_grad)]
first_growing = sizes[np.argmax(with_grad > 0)]
assert abs(fastest - length_fast/a) <= 1
assert abs(first_growing - length_crit/a) <= 1
R_fast = mobility(x0)*g_curv(x0)**2/(8*kappa_alloy)
print(f"Continuum critical wavelength {length_crit*1e9:.3f} nm, "
      f"fastest {length_fast*1e9:.3f} nm")
print(f"Continuum maximum growth rate {R_fast:.5f} 1/s")
print(f"Hopping model: first growing wave {first_growing} planes, "
      f"fastest {fastest} planes")
print("Columns: wavelength (nm) | rate with kappa (1/s) | rate without (1/s)")
for n in (4, 7, 8, 11, 20, 40):
    i = n - sizes[0]
    print(f"  {n*a*1e9:.1f} | {with_grad[i]:.5f} | {without[i]:.5f}")

# Composition wave and tagged-atom wave followed together in the unstable alloy
planes, duration, comp_start, tag_start = 20, 30.0, 1e-3, 0.1
wave = np.cos(2*np.pi*np.arange(planes)/planes)
x_start = x0 + comp_start*wave
start = np.concatenate([x_start, x_start*(0.5 + tag_start*wave)])


def evolve(t, state):
    return np.concatenate(hopping_rates(state[:planes], state[planes:], kappa_alloy))


run = solve_ivp(evolve, (0, duration), start, method="DOP853", rtol=1e-10, atol=1e-13)
assert run.success
x_end, tag_end = run.y[:planes, -1], run.y[planes:, -1]
comp_final = 2*np.mean(wave*x_end)
tag_final = 2*np.mean(wave*tag_end/x_end)
K2 = wave_number_sq(planes)
rate_comp, rate_tag = growth_formula(x0, planes, kappa_alloy), DB*K2
comp_expected = comp_start*np.exp(rate_comp*duration)
tag_expected = tag_start*np.exp(-rate_tag*duration)
assert comp_final > comp_start and abs(comp_final/comp_expected - 1) < 1e-3
assert 0 < tag_final < tag_start and abs(tag_final/tag_expected - 1) < 2e-3


def free_energy(x):
    return np.mean(g(x) + kappa_alloy*((np.roll(x, -1) - x)/a)**2)


energy_change = free_energy(x_end) - free_energy(x_start)
energy_expected = (g_curv(x0) + 2*kappa_alloy*K2)*(comp_final**2 - comp_start**2)/4
assert energy_change < 0 and abs(energy_change/energy_expected - 1) < 0.01
print(f"Run at x = {x0:.2f}, wavelength {planes*a*1e9:.1f} nm, {duration:.0f} s:")
print(f"  predicted composition growth rate {rate_comp:.5f} 1/s")
print(f"  predicted tagged-fraction decay rate {rate_tag:.5f} 1/s")
print(f"  composition amplitude {comp_start:.6f} -> {comp_final:.6f} "
      f"(predicted {comp_expected:.6f})")
print(f"  tagged-fraction amplitude {tag_start:.6f} -> {tag_final:.6f} "
      f"(predicted {tag_expected:.6f})")
print(f"  free-energy change {energy_change:.4e} J/mol "
      f"(predicted {energy_expected:.4e})")
print("finished without a failed check")
```

Running it gives:

```
Temperature 900 K; RT = 7483.0 J/mol; omega = 20000 J/mol
Critical temperature omega/(2R) = 1202.7 K
Tracer diffusivities: A 1.0e-20, B 4.0e-20 m^2/s
Plane spacing 0.20 nm; kappa = 2.667e-16 J m^2/mol
Jump frequency to one neighbour plane: A 0.250, B 1.000 1/s
Spinodal compositions x = 0.2492 and 0.7508
Columns: x | g'' (J/mol) | M (1e-25 m^2 mol/(J s)) | phi |
         D Darken (1e-20 m^2/s) | D hopping (1e-20 m^2/s)
  0.1000 | 43145 | 4.450 | 0.519 | 1.920 | 1.920
  0.2000 | 6769 | 7.270 | 0.145 | 0.492 | 0.492
  0.2492 | 0 | 8.131 | 0.000 | 0.000 | 0.000
  0.3000 | -4367 | 8.700 | -0.123 | -0.380 | -0.380
  0.4000 | -8821 | 8.980 | -0.283 | -0.792 | -0.792
  0.5000 | -10068 | 8.352 | -0.336 | -0.841 | -0.841
Two planes, x = 0.40 and 0.41, without gradient energy:
  mu_B - mu_B(pure) = 343.38 and 290.16 J/mol
  B jumps per site, poor to rich 0.40641 1/s
  B jumps per site, rich to poor 0.40353 1/s
  net B flow into the richer plane 0.00288 1/s per site
At x = 0.40, gradient 0.01 per nm: free-energy dissipation 6.987e-03 W/mol
Continuum critical wavelength 1.545 nm, fastest 2.185 nm
Continuum maximum growth rate 0.03275 1/s
Hopping model: first growing wave 8 planes, fastest 11 planes
Columns: wavelength (nm) | rate with kappa (1/s) | rate without (1/s)
  0.8 | -0.80131 | 0.39607
  1.4 | -0.02062 | 0.14912
  1.6 | 0.01329 | 0.11601
  2.2 | 0.03270 | 0.06287
  4.0 | 0.01652 | 0.01938
  8.0 | 0.00469 | 0.00488
Run at x = 0.40, wavelength 4.0 nm, 30 s:
  predicted composition growth rate 0.01652 1/s
  predicted tagged-fraction decay rate 0.09789 1/s
  composition amplitude 0.001000 -> 0.001641 (predicted 0.001641)
  tagged-fraction amplitude 0.100000 -> 0.005305 (predicted 0.005305)
  free-energy change -3.1827e-03 J/mol (predicted -3.1827e-03)
finished without a failed check
```
